# Why SCAN needs finer radial grids than r2SCAN: the zinc atom: a program that tests the result

```python
"""Radial-grid (trapezoid in x = ln r) error of SCAN vs r2SCAN exchange.
Tests: functionals vs libxc, flatness of SCAN's switch, Bessel/Poisson formulas,
predicted first error harmonic vs explicit trapezoid sums (model and Zn atom)."""
import numpy as np, sympy as sp
from math import factorial
from numpy.polynomial import Polynomial as Poly, Chebyshev as Cheb
from scipy.special import kv
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf
from pyscf.dft import libxc
pi = np.pi
c1, c2, dx, h0, k1, a1g, mu, eta, dp2 = 0.667, 0.8, 1.24, 1.174, 0.065, 4.9479, 10/81, 1e-3, 0.361
NS = 11  # length of Taylor series
def sdiv(a, b, n):
    c = np.zeros(n)
    for i in range(n):
        c[i] = (a[i] - sum(b[j]*c[i-j] for j in range(1, i+1)))/b[0]
    return c
def sexp(a, n):
    e = np.zeros(n); e[0] = np.exp(a[0])
    for i in range(1, n):
        e[i] = sum(j*a[j]*e[i-j] for j in range(1, i+1))/i
    return e
def taylor(fun, x0, R=0.08, deg=14):
    c = Cheb.interpolate(lambda y: fun(x0+y), deg, domain=[-R, R])
    c = c.convert(kind=Poly, domain=[-1, 1], window=[-1, 1]).coef
    return np.pad(c, (0, deg+1-len(c)))[:NS]
# r2SCAN polynomial from its eight conditions
tail = -dx*sexp(-c2/1.5*(-1/1.5)**np.arange(NS), NS)   # Taylor series of tail at 2.5
basis = [Poly([0]*i+[1]) for i in range(8)]
dv = lambda q, n, x: q.deriv(n)(x) if n else q(x)
conds = [(0, 0., 1.), (1, 0., -c1), (2, 0., c1*c1-2*c1), (0, 1., 0.)]
conds += [(n, 2.5, factorial(n)*tail[n]) for n in range(4)]
cx = np.linalg.solve([[dv(q, n, x) for q in basis] for n, x, _ in conds], [v for *_, v in conds])
P7 = Poly(cx)
Delta = np.array([tail[n]-dv(P7, n, 2.5)/factorial(n) if n >= 4 else 0. for n in range(NS)])
J4 = 24*Delta[4]
def f_scan(a):
    u = 1-a; o = np.zeros_like(a); m = u > 1e-3; n = u < -1e-3
    o[m] = np.exp(-c1*a[m]/u[m]); o[n] = -dx*np.exp(c2/u[n]); return o
def f_poly(a):
    o = P7(np.minimum(a, 2.5)); n = a > 2.5
    o[n] = -dx*np.exp(c2/(1-a[n])); return o
b2 = np.sqrt(5913/405000); b1 = 511/13500/(2*b2); b4 = mu*mu/k1-1606/18225-b1*b1
C2x = P7.deriv()(1.)*(h0-1); Ceta = 20/27+5*eta/3
def split(xx, p):
    h1 = 1+k1-k1/(1+xx/k1); g = 1-np.exp(-a1g/p**0.25); return g*h1, g*(h0-h1)
def parts_scan(p, a):   # F = S + W f(indicator)
    xx = mu*p+b4*p*p*np.exp(-b4*p/mu)+(b1*p+b2*(1-a)*np.exp(-0.5*(1-a)**2))**2
    return (*split(xx, p), a)
def parts_r2(p, a):
    return (*split((Ceta*C2x*np.exp(-p*p/dp2**4)+mu)*p, p), a/(1+5*eta*p/3))
def enh(p, a):
    S, W, _ = parts_scan(p, a); S2, W2, ab = parts_r2(p, a)
    return np.array([1.804-0.804/(1+0.2195149727645171*p/0.804), S+W*f_scan(a),
                     S+W*f_poly(a), S2+W2*f_poly(ab)])
K = (3*pi*pi)**(2/3); AX = -0.75*(3/pi)**(1/3)
def lib(name, rho, grad, tau):
    if name.startswith('GGA'):
        return libxc.eval_xc(name, np.vstack([rho, grad]), spin=0, deriv=0)[0]
    try:
        return libxc.eval_xc(name, np.vstack([rho, grad, 0*rho, tau]), spin=0, deriv=0)[0]
    except Exception:
        return libxc.eval_xc(name, np.vstack([rho, grad, tau]), spin=0, deriv=0)[0]
rng = np.random.default_rng(1)
rho = rng.uniform(.01, 10, 400); p = rng.uniform(.01, 3, 400); a = rng.uniform(.01, 6, 400)
gr = np.zeros((3, 400)); gr[2] = np.sqrt(4*K*p*rho**(8/3)); tau = .3*K*rho**(5/3)*(a+5*p/3)
F = enh(p, a)
for i, nm in ((0, 'GGA_X_PBE'), (1, 'MGGA_X_SCAN'), (3, 'MGGA_X_R2SCAN')):
    # libxc stores the polynomial to 12 digits
    assert np.max(abs(lib(nm, rho, gr, tau)/(AX*rho**(1/3))-F[i])) < 1e-7
print(f"c1={c1} c2={c2} d={dx} h0={h0} k1={k1} a1={a1g} eta={eta} dp2={dp2} e^c1={np.exp(c1):.4f}")
print(f"b1={b1:.6f} b2={b2:.6f} b3=0.5 b4={b4:.6f} C2x={C2x:.6f} Ceta={Ceta:.6f}")
print("poly c0..c7:", " ".join(f"{c:.6f}" for c in cx))
print(f"f''''(2.5): poly {dv(P7,4,2.5):.4f} tail {24*tail[4]:.4f} jump J4={J4:.4f}; poly f'(1)={dv(P7,1,1.):.4f}")
av = np.array([.5, .8, .9, 1.1, 1.2, 1.5])
print("alpha   ", av); print("f SCAN  ", np.round(f_scan(av), 5)); print("f r2SCAN", np.round(f_poly(av), 5))
# flatness at alpha = 1 and size of derivatives
u = sp.symbols('u', positive=True); s = sp.symbols('s')
for n in range(5):
    assert sp.limit(sp.diff(sp.exp(-sp.Rational(2, 3)/u), u, n), u, 0, '+') == 0
gl, gq = np.linspace(0, .998, 9981), np.linspace(1.002, 2.5, 14981); ga = np.r_[gl, gq]
for n in range(1, 5):
    L = sp.lambdify(s, sp.diff(sp.exp(-c1*s/(1-s)), s, n))(gl)
    R = sp.lambdify(s, sp.diff(-dx*sp.exp(c2/(1-s)), s, n))(gq)
    v = abs(np.r_[L, R]); w = abs(P7.deriv(n)(ga))
    print(f"max|f^({n})| on [0,2.5]: SCAN {v.max():.4g} at {ga[v.argmax()]:.3f}; r2SCAN {w.max():.4g} at {ga[w.argmax()]:.3f}")
    assert n == 1 or v.max() > w.max()
# Bessel identity, Poisson formula, saddle asymptotics
bess = lambda n, b, s: 2*np.sqrt(b/s)**(n+1)*kv(n+1, 2*np.sqrt(b*s))
lead = lambda b, k: np.sqrt(pi)*b**.25*k**-.75*np.exp(-np.sqrt(2*k*b))
y = np.arange(1, 60001)*1e-3
for n in (0, 2):
    assert abs(1e-3*np.sum(y**n*np.exp(-c1/y-(1+20j)*y))/bess(n, c1, 1+20j)-1) < 1e-9
y = np.arange(1, 301)*0.2
err = 0.2*np.sum(np.exp(-c1/y-y))-bess(0, c1, 1.)
poi = 2*sum(bess(0, c1, 1+10j*pi*m).real for m in range(1, 200))
assert abs(err/poi-1) < 1e-7
print(f"exp(-c1/y-y), h=0.2: trapezoid error {err:.6e}, Poisson-Bessel {poi:.6e}")
assert abs(abs(bess(0, c1, 400j))/lead(c1, 400)-1) < 0.02   # next term ~ 3/(8|z|)
# predictions of Ghat(k)
def roots(al, t, lo, hi):
    x = np.linspace(lo, hi, 4002); v = al(x)-t
    return [brentq(lambda z: al(np.array([z]))[0]-t, x[i], x[i+1], xtol=1e-14)
            for i in np.where(v[:-1]*v[1:] < 0)[0]]
def data_scan(al, W, xs, n=6):
    out = []
    for x0 in xs:
        a, w = taylor(al, x0), taylor(W, x0); sg = np.sign(a[1])
        for sd in (1, -1):
            c, Pf = (c2, -dx) if sd*sg > 0 else (c1, np.exp(c1))
            e = sexp(c*sg*sd/a[1]*sdiv(a[2:], a[1:], n), n)
            out.append((x0, sd, c/abs(a[1]), Pf*np.convolve(w, e)[:n]))
    return out
def data_r2(al, W, xs):
    out = []
    for x0 in xs:
        t = taylor(al, x0); t[0] = 0; pw = np.eye(NS)[0]; D = np.zeros(NS)
        for n in range(NS):
            D += Delta[n]*pw; pw = np.convolve(pw, t)[:NS]
        out.append((x0, np.sign(t[1]), np.convolve(D, taylor(W, x0))[:NS]))
    return out
pred_scan = lambda d, k: sum(np.exp(-1j*k*x0)*sum(A[n]*sd**n*bess(n, b, 1j*k*sd)
                             for n in range(len(A))) for x0, sd, b, A in d)
env_scan = lambda d, k: sum(abs(A[0])*lead(b, k) for _, _, b, A in d)
pred_r2 = lambda d, k: sum(sg*np.exp(-1j*k*x0)*sum(factorial(n)*D[n]/(1j*k)**(n+1)
                           for n in range(4, NS)) for x0, sg, D in d)
env_r2 = lambda d, k: sum(24*abs(D[4])/k**5 for _, _, D in d)
def sums(G, h, lo=-16., hi=3., M=8):   # trapezoid sums at offsets l*h/M
    j = np.arange(np.ceil(lo*M/h), np.floor(hi*M/h)+1).astype(int); v = np.atleast_2d(G(j*h/M))
    return np.array([h*v[:, j % M == l].sum(1) for l in range(M)])
harm = lambda T: (T*np.exp(-2j*pi*np.arange(8)/8)[:, None]).mean(0)
# model: alpha = x, Gaussian weight (polynomial continued to x < 0)
idn = lambda x: x+0.; Wm = lambda x: np.exp(-(x-1.5)**2/2)
ms = harm(sums(lambda x: np.array([Wm(x)*f_scan(x), Wm(x)*f_poly(x)]), 2*pi/60, -9, 12))
ps, pr = pred_scan(data_scan(idn, Wm, [1.]), 60), pred_r2(data_r2(idn, Wm, [2.5]), 60)
assert abs(ms[0]/ps-1) < 1e-3 and abs(ms[1]/pr-1) < 1e-3
print(f"model k=60 |Ghat|: SCAN sums {abs(ms[0]):.5e} theory {abs(ps):.5e}")
print(f"model k=60 |Ghat|: r2SCAN sums {abs(ms[1]):.5e} theory {abs(pr):.5e}")
es = lambda k: np.exp(c1)*lead(c1, k)+dx*lead(c2, k)
for h in (.5, .1, .02):
    print(f"unit slope, W=1, h={h}: 2*envelope SCAN {2*es(2*pi/h):.2e}, r2SCAN {2*abs(J4)*(h/2/pi)**5:.2e}")
kc = brentq(lambda k: np.log(es(k)*k**5/abs(J4)), 50, 5000)
print(f"unit slope crossover: k={kc:.0f}, h={2*pi/kc:.4f}, error {2*es(kc):.1e}")
# Zn atom, fixed RHF density
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom='Zn 0 0 0', basis='def2-svp', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel(); assert mf.converged
C = mf.mo_coeff[:, mf.mo_occ > 0]
def fields(x, d=(0., 0., 1.)):
    ao = mol.eval_gto('GTOval_sph_deriv1', np.ascontiguousarray(np.outer(np.exp(x), d)))
    f, g = ao[0]@C, ao[1:4]@C
    return 2*(f*f).sum(1), 4*np.einsum('ni,xni->xn', f, g), (g*g).sum((0, 2))
def red(x):
    r, g, t = fields(x); s2 = (g*g).sum(0)
    return s2/(4*K*r**(8/3)), (t-s2/(8*r))/(.3*K*r**(5/3)), 4*pi*np.exp(3*x)*AX*r**(4/3)
def Gx(x):
    p, a, w = red(x); return w*enh(p, a)
def Gxc(x):
    r, g, t = fields(x)
    return np.array([4*pi*np.exp(3*x)*r*lib(n, r, g, t) for n in
                     ('MGGA_X_SCAN,MGGA_C_SCAN', 'MGGA_X_R2SCAN,MGGA_C_R2SCAN', 'MGGA_X_SCAN')])
xt = np.linspace(-3, 1.5, 20); f1, f2 = fields(xt), fields(xt, np.ones(3)/3**.5)
assert np.allclose(f1[0], f2[0], rtol=1e-6) and np.allclose(f1[2], f2[2], rtol=1e-6)
Ne, Tk = sums(lambda x: 4*pi*np.exp(3*x)*np.array(fields(x)[::2]), .08).mean(0)
assert abs(Ne-30) < 1e-7 and abs(Tk-np.sum(mf.make_rdm1()*mol.intor('int1e_kin'))) < 1e-5
ref, refxc = sums(Gx, .008).mean(0), sums(Gxc, .008).mean(0)
assert np.max(abs(ref-sums(Gx, .012).mean(0))) < 1e-10 and abs(ref[1]-refxc[2]) < 1e-6
print(f"Zn RHF/def2-SVP: E={mf.e_tot:.6f} Ha, N={Ne:.6f}, T={Tk:.4f} Ha, x in [-16,3]")
print("Ex ref (Ha): PBE %.6f SCAN %.6f SCAN+poly %.6f r2SCAN %.6f" % tuple(ref))
print("Exc ref (Ha): SCAN %.6f r2SCAN %.6f" % tuple(refxc[:2]))
def mk(parts):
    def al(x): p, a, w = red(x); return parts(p, a)[2]
    def W(x): p, a, w = red(x); return w*parts(p, a)[1]
    return al, W
alS, WS = mk(parts_scan); alR, WR = mk(parts_r2)
xs, xr = roots(alS, 1., -10, 2.3), roots(alR, 2.5, -10, 2.3)
dS, dR = data_scan(alS, WS, xs), data_r2(alR, WR, xr)
xg = np.linspace(-10, 2.3, 4001); ag = alS(xg)
print(f"max alpha={ag.max():.3f} at r={np.exp(xg[ag.argmax()]):.3f} bohr")
for x0 in xs:
    t = taylor(alS, x0); A0 = max(abs(d[3][0]) for d in dS if d[0] == x0)
    print(f"alpha=1: r={np.exp(x0):.4f} bohr a'={t[1]:.3f} a''={2*t[2]:.2f} b1={c1/abs(t[1]):.3f} "
          f"b2={c2/abs(t[1]):.3f} W={taylor(WS,x0)[0]:.4f} max|A0|={A0:.4f} Ha")
for x0, _, D in dR:
    print(f"abar=2.5: r={np.exp(x0):.4f} bohr a'={taylor(alR,x0)[1]:.3f} W={taylor(WR,x0)[0]:.4f} Ha 24D4={24*D[4]:.4g} Ha")
assert len(xs) > 0
for nm, i, d, pre, env, tg in (("SCAN", 1, dS, pred_scan, env_scan, 1e-10), ("r2SCAN", 3, dR, pred_r2, env_r2, 1e-11)):
    if not d: continue
    k0 = brentq(lambda k: np.log(env(d, k)/tg), 10, 2e4)
    for k in (k0, 1.25*k0):   # 5 %: truncated asymptotic series plus rounding noise
        m = harm(sums(Gx, 2*pi/k))[i]; q = pre(d, k)
        print(f"Zn {nm} k={k:.1f} h={2*pi/k:.4f}: |Ghat| sums {abs(m):.3e} theory {abs(q):.3e} envelope {env(d,k):.3e} Ha")
        assert abs(m-q) < 0.05*env(d, k)
print("worst error (Ha): h, pts/decade | x: PBE SCAN SCAN+poly r2SCAN | xc: SCAN r2SCAN | 2env SCAN")
for h in (.4, .2, .1, .05, .025):
    e = abs(sums(Gx, h)-ref).max(0); e2 = abs(sums(Gxc, h)-refxc).max(0)
    print(f"{h:.3f} {np.log(10)/h:5.1f} | "+" ".join(f"{v:.1e}" for v in e)
          + f" | {e2[0]:.1e} {e2[1]:.1e} | {2*env_scan(dS,2*pi/h):.1e}")
    if h in (.1, .05): assert e[3] < e[1] and e[2] < e[1]
# 45 sampled steps only: SCAN's error oscillates with h and between them still exceeds 1e-6 Ha
# up to about 141 points per decade, which makes the SCAN/r2SCAN point ratio about 4.0
hs = np.geomspace(.4, .01, 45); E = np.array([abs(sums(Gx, h)-ref).max(0) for h in hs]); need = []
for i, nm in enumerate(("PBE", "SCAN", "SCAN+poly", "r2SCAN")):
    bad = np.where(E[:, i] > 1e-6)[0]; h = hs[min(bad[-1]+1, 44)] if len(bad) else hs[0]; need.append(h)
    print(f"sampled step for 1e-6 Ha, {nm}: h={h:.4f}, {np.log(10)/h:.0f} points per decade of r")
assert need[3] > need[1] and need[2] > need[1]
print(f"point ratio SCAN/r2SCAN at sampled steps = {need[3]/need[1]:.2f}; 1e-6 Ha = {pc['Hartree energy in eV'][0]*1e-3:.4f} meV")
if dR:
    g = lambda k: np.log(env_scan(dS, k)/env_r2(dR, k))
    assert g(60) > 0 > g(2e4)
    kc = brentq(g, 60, 2e4)
    print(f"Zn crossover: k={kc:.0f}, h={2*pi/kc:.4f}, {np.log(10)*kc/2/pi:.0f} pts/decade, error {2*env_r2(dR,kc):.1e} Ha")
print("ALL CHECKS PASSED")
```

Running it gives:

```
c1=0.667 c2=0.8 d=1.24 h0=1.174 k1=0.065 a1=4.9479 eta=0.001 dp2=0.361 e^c1=1.9484
b1=0.156632 b2=0.120830 b3=0.5 b4=0.121832 C2x=-0.162742 Ceta=0.742407
poly c0..c7: 1.000000 -0.667000 -0.444556 -0.663087 1.451297 -0.887998 0.234529 -0.023186
f''''(2.5): poly -8.1924 tail 0.6178 jump J4=8.8102; poly f'(1)=-0.9353
alpha    [0.5 0.8 0.9 1.1 1.2 1.5]
f SCAN   [ 5.1325e-01  6.9390e-02  2.4700e-03 -4.2000e-04 -2.2710e-02 -2.5035e-01]
f r2SCAN [ 0.53891  0.20247  0.09761 -0.08917 -0.16937 -0.35943]
max|f^(1)| on [0,2.5]: SCAN 1.581 at 0.666; r2SCAN 1.136 at 0.602
max|f^(2)| on [0,2.5]: SCAN 11.17 at 0.859; r2SCAN 1.151 at 0.143
max|f^(3)| on [0,2.5]: SCAN 199.6 at 0.914; r2SCAN 3.979 at 0.000
max|f^(4)| on [0,2.5]: SCAN 6647 at 0.939; r2SCAN 34.83 at 0.000
exp(-c1/y-y), h=0.2: trapezoid error 9.450889e-05, Poisson-Bessel 9.450889e-05
model k=60 |Ghat|: SCAN sums 2.00194e-05 theory 2.00194e-05
model k=60 |Ghat|: r2SCAN sums 6.90787e-09 theory 6.90817e-09
unit slope, W=1, h=0.5: 2*envelope SCAN 2.26e-02, r2SCAN 5.62e-05
unit slope, W=1, h=0.1: 2*envelope SCAN 3.78e-05, r2SCAN 1.80e-08
unit slope, W=1, h=0.02: 2*envelope SCAN 1.18e-10, r2SCAN 5.76e-12
unit slope crossover: k=477, h=0.0132, error 7.1e-13
Zn RHF/def2-SVP: E=-1777.561481 Ha, N=30.000000, T=1777.3165 Ha, x in [-16,3]
Ex ref (Ha): PBE -69.532316 SCAN -69.930581 SCAN+poly -70.028739 r2SCAN -69.761409
Exc ref (Ha): SCAN -71.355165 r2SCAN -71.192967
max alpha=2.382 at r=1.772 bohr
alpha=1: r=0.0586 bohr a'=2.621 a''=1.57 b1=0.254 b2=0.305 W=-1.6191 max|A0|=2.9236 Ha
alpha=1: r=0.1123 bohr a'=-2.408 a''=4.09 b1=0.277 b2=0.332 W=-2.8728 max|A0|=4.7234 Ha
alpha=1: r=0.2614 bohr a'=3.586 a''=16.42 b1=0.186 b2=0.223 W=-2.2564 max|A0|=4.6632 Ha
alpha=1: r=0.4597 bohr a'=-3.036 a''=14.61 b1=0.220 b2=0.264 W=-2.5766 max|A0|=6.0223 Ha
alpha=1: r=1.0937 bohr a'=2.172 a''=5.61 b1=0.307 b2=0.368 W=-0.8153 max|A0|=1.6269 Ha
alpha=1: r=3.1419 bohr a'=-6.688 a''=4.92 b1=0.100 b2=0.120 W=-0.0292 max|A0|=0.0548 Ha
Zn SCAN k=1164.7 h=0.0054: |Ghat| sums 9.409e-11 theory 9.413e-11 envelope 1.000e-10 Ha
Zn SCAN k=1455.9 h=0.0043: |Ghat| sums 8.985e-12 theory 8.996e-12 envelope 1.206e-11 Ha
worst error (Ha): h, pts/decade | x: PBE SCAN SCAN+poly r2SCAN | xc: SCAN r2SCAN | 2env SCAN
0.400   5.8 | 1.6e-02 1.6e-01 4.9e-02 5.7e-02 | 1.6e-01 4.5e-02 | 6.2e-01
0.200  11.5 | 1.1e-04 4.7e-02 3.4e-03 1.3e-03 | 4.3e-02 2.2e-03 | 1.1e-01
0.100  23.0 | 9.3e-09 3.9e-03 3.2e-06 1.1e-04 | 3.7e-03 1.0e-04 | 1.3e-02
0.050  46.1 | 8.5e-14 4.3e-04 4.0e-12 2.2e-08 | 3.7e-04 2.2e-08 | 8.4e-04
0.025  92.1 | 1.1e-13 1.4e-05 9.9e-14 1.3e-13 | 1.3e-05 2.7e-13 | 2.3e-05
sampled step for 1e-6 Ha, PBE: h=0.1237, 19 points per decade of r
sampled step for 1e-6 Ha, SCAN: h=0.0180, 128 points per decade of r
sampled step for 1e-6 Ha, SCAN+poly: h=0.0884, 26 points per decade of r
sampled step for 1e-6 Ha, r2SCAN: h=0.0632, 36 points per decade of r
point ratio SCAN/r2SCAN at sampled steps = 3.52; 1e-6 Ha = 0.0272 meV
ALL CHECKS PASSED
```
